# Thermal electrons able to absorb an intervalley phonon in two dimensions

## Problem

Electrons in a thin semiconductor layer occupy one parabolic two-dimensional subband belonging to a lower valley. The lowest subband of an upper valley has its bottom at a height $\Delta=0.20$ eV above the bottom of the lower subband. An intervalley phonon of energy $\hbar\omega=47$ meV, taken to be independent of wave vector, can transfer an electron from one valley to the other. The gas is dilute enough to be Maxwellian, and its temperature is $T=300$ K.

(a) Show that only about 0.3 percent of the lower-valley electrons have enough energy to reach the upper valley by absorbing one such phonon.

(b) Upward transfer is also possible with emission of a phonon. Which process gives the larger upward rate, and by what factor?

(c) How far does the answer to (a) depend on the temperature, on the dimension and on the single occupied subband?

The energy $E$ of an electron is measured from the bottom of the lower subband. Since $\Delta$ separates subband bottoms, it already includes any difference between the confinement energies of the two valleys. The fraction asked for in (a) counts electrons that satisfy energy conservation; it is not a scattering probability.

## First estimate by scaling

An electron that absorbs the phonon ends with energy $E+\hbar\omega$. The upper valley has no state below $\Delta$, so the electron must start with at least

$$
E_{\rm th}=\Delta-\hbar\omega=200-47=153\ \text{meV}.
$$

The phonon also supplies the large wave vector that separates the valleys. Its energy is taken to be the same for all the wave vectors needed, so momentum conservation adds no further threshold.

The thermal energy at 300 K is about 26 meV, which makes the threshold roughly six thermal energies. The occupation of a state falls by a factor $e$ for each thermal energy, so the expected fraction is of order

$$
F\sim e^{-6}\approx\frac{1}{400}\approx 0.25\ \text{percent}.
$$

This estimate compares the occupation of one state at the threshold with that of one state at the bottom. It does not count the states at each energy, so a numerical prefactor remains unknown. The exact solution has to supply it.

## Exact solution

### The number of states

Let the lower valley have effective masses $m_x$ and $m_y$ in the plane:

$$
E=\frac{\hbar^2k_x^2}{2m_x}+\frac{\hbar^2k_y^2}{2m_y}.
$$

The states with energy below $E$ fill an ellipse with semi-axes $\sqrt{2m_xE}/\hbar$ and $\sqrt{2m_yE}/\hbar$. Its area is $\pi$ times their product, $2\pi\sqrt{m_xm_y}\,E/\hbar^2$. Per unit area of the layer there are $1/(2\pi)^2$ wave vectors per unit area of $k$ space, each with two spin states. With $g_v$ equivalent lower valleys, the number of states below $E$ is

$$
\frac{2g_v}{(2\pi)^2}\,\frac{2\pi\sqrt{m_xm_y}\,E}{\hbar^2}
=\frac{g_v\sqrt{m_xm_y}}{\pi\hbar^2}\,E .
$$

This is linear in $E$, so its derivative, the density of states, is a constant:

$$
g=\frac{g_v\sqrt{m_xm_y}}{\pi\hbar^2}.
$$

### The eligible fraction

In a Maxwellian gas the occupation is proportional to $e^{-E/k_BT}$. The fraction with $E\ge E_{\rm th}$ is therefore

$$
F_{\rm abs}=\frac{\int_{E_{\rm th}}^{\infty}g\,e^{-E/k_BT}\,dE}{\int_0^{\infty}g\,e^{-E/k_BT}\,dE}
=\frac{g\,k_BT\,e^{-E_{\rm th}/k_BT}}{g\,k_BT}.
$$

The constant $g$ cancels, and with it the masses and the valley degeneracy:

$$
F_{\rm abs}=e^{-x},\qquad x=\frac{\Delta-\hbar\omega}{k_BT}.
$$

This holds for $\Delta>\hbar\omega$. As $\Delta$ approaches $\hbar\omega$ the fraction tends to one, and for $\Delta\le\hbar\omega$ every electron is eligible, so that $F_{\rm abs}=1$.

With $k_BT=25.852$ meV,

$$
x=\frac{153}{25.852}=5.918,\qquad F_{\rm abs}=e^{-5.918}=0.00269 .
$$

The fraction is 0.27 percent, or about one electron in 372. This is the 0.3 percent of part (a). A direct sum over $k$ states with unequal masses gives the same value, as the numerical output shows.

### Absorption against emission

To go up while emitting a phonon, an electron must satisfy $E-\hbar\omega\ge\Delta$. Its threshold is $200+47=247$ meV, and the same integral gives

$$
F_{\rm em}=e^{-(\Delta+\hbar\omega)/k_BT}=7.1\times10^{-5},
$$

or 0.0071 percent.

A rate also needs the strength of each process. Let the coupling be independent of wave vector. By the golden rule, an eligible electron then scatters at a rate proportional to the density of final states, which is constant in the upper subband too. Absorption carries the factor $N$ and emission the factor $N+1$, where

$$
N=\frac{1}{e^{\hbar\omega/k_BT}-1}=0.194
$$

is the phonon occupation. Averaged over all lower-valley electrons, the upward rates are

$$
W_{\rm abs}=C\,N F_{\rm abs},\qquad W_{\rm em}=C\,(N+1)F_{\rm em},
$$

with the same constant $C$. From the definition of $N$,

$$
N+1=\frac{e^{\hbar\omega/k_BT}}{e^{\hbar\omega/k_BT}-1}=N\,e^{\hbar\omega/k_BT}.
$$

The two thresholds differ by $2\hbar\omega$, so $F_{\rm abs}/F_{\rm em}=e^{2\hbar\omega/k_BT}$. Hence

$$
\frac{W_{\rm abs}}{W_{\rm em}}
=e^{-\hbar\omega/k_BT}\,e^{2\hbar\omega/k_BT}
=e^{\hbar\omega/k_BT}=6.16 .
$$

Absorption gives the larger upward rate by a factor of about six. An electron able to emit does so more readily than it absorbs, since $N+1>N$, but far fewer electrons are able to emit.

The average absorption rate is $W_{\rm abs}=5.2\times10^{-4}\,C$. It is much smaller than $C$ for two separate reasons: few electrons are eligible, and few phonons are present to be absorbed.

### A check by detailed balance

In equilibrium, upward absorption must be balanced by downward emission. Let $g_l$ and $g_u$ be the densities of states of the lower and upper valleys. Both directions contain the product $g_lg_u$, one factor from the initial states and one from the final states, and the same coupling. What remains to be compared is

$$
\text{up: } N\int_{\Delta-\hbar\omega}^{\infty}e^{-E/k_BT}dE,
\qquad
\text{down: } (N+1)\int_{\Delta}^{\infty}e^{-E/k_BT}dE .
$$

The second integral starts at $\Delta$ because every upper-valley electron can emit when $\Delta>\hbar\omega$. Dividing both expressions by $k_BT$ leaves $N e^{\hbar\omega/k_BT}e^{-\Delta/k_BT}$ on the left and $(N+1)e^{-\Delta/k_BT}$ on the right. These are equal by the relation between $N+1$ and $N$.

The numerical double sum gives 1.0007 for the ratio of up to down. There the energy-conserving delta function is replaced by a narrow Gaussian of standard deviation $\sigma$. For a given final energy, an energy mismatch $s$ changes the initial weight in the upward sum by $e^{s/k_BT}$, whose Gaussian average is $e^{\sigma^2/2(k_BT)^2}$, slightly above one. The downward sum is weighted by the upper energy, which is held fixed while $s$ varies, and acquires no such factor.

## Comparison of the two

The estimate gave 0.25 percent and the exact result is 0.27 percent. The estimate is about 8 percent low relative to the exact value, entirely because 5.918 was rounded to 6. The unknown prefactor has turned out to be one.

To see why, let the density of states $g(E)$ be arbitrary for a moment. Define $\bar g$ as its average with weight $e^{-E/k_BT}$ over all energies $E\ge0$, and $\bar g_>$ as the average with the same weight over $E\ge E_{\rm th}$. The two integrals in the fraction are then $\bar g_>k_BT\,e^{-x}$ and $\bar g\,k_BT$, so that

$$
F=\frac{\bar g_>}{\bar g}\,e^{-x}.
$$

The scaling estimate captures the exponential, while the prefactor compares the density of states above the threshold with its thermal average. In one parabolic two-dimensional subband the two are equal. Two other cases show what happens when they are not.

**Three dimensions.** Here $g\propto\sqrt E$. With $u=E/k_BT$, integration by parts gives

$$
\int_x^\infty\!\sqrt u\,e^{-u}du=\sqrt x\,e^{-x}+\frac12\int_x^\infty\frac{e^{-u}}{\sqrt u}\,du
=\sqrt x\,e^{-x}+\frac{\sqrt\pi}{2}\,{\rm erfc}\sqrt x ,
$$

where $u=t^2$ was used in the last integral. At $x=0$ the result is $\sqrt\pi/2$, which is the normalization. Therefore

$$
F_{3D}=2\sqrt{\frac{x}{\pi}}\,e^{-x}+{\rm erfc}\sqrt x=0.80\ \text{percent}.
$$

The prefactor is 2.96, so the claim of 0.3 percent would be wrong for a bulk gas with the same $\Delta$, $\hbar\omega$ and $T$.

**A second lower-valley subband.** Suppose another subband of the same valley starts at $\varepsilon_1=100$ meV, below the threshold. Each subband contributes the same constant density of states above its own bottom. Both contribute fully to the tail, but the second adds only $e^{-\varepsilon_1/k_BT}$ to the normalization:

$$
F=\frac{2e^{-x}}{1+e^{-\varepsilon_1/k_BT}}=0.53\ \text{percent}.
$$

The fraction nearly doubles although few electrons occupy the second subband. The bottom of that subband lies only 53 meV below the threshold, about two thermal energies, so a share $e^{-53/25.852}\approx 13$ percent of its electrons is eligible. A subband that starts above the threshold also raises the fraction, because all of its electrons are eligible. It adds $e^{-\varepsilon_1/k_BT}$ to the tail instead of $e^{-x}$, which gives 0.31 percent for $\varepsilon_1=200$ meV. The result of part (a) therefore requires the second subband to lie well above the threshold; it is not enough that it holds few electrons.

## How firm is the number?

The exponent makes the fraction sensitive to temperature. Since $\ln F_{\rm abs}=-E_{\rm th}/k_BT$,

$$
\frac{d\ln F_{\rm abs}}{d\ln T}=\frac{E_{\rm th}}{k_BT}=x\approx5.9 ,
$$

so a change of 1 percent in $T$ changes the fraction by about 6 percent of itself. It is 0.08 percent at 250 K and 1.2 percent at 400 K. Solving $F_{\rm abs}=e^{-E_{\rm th}/k_BT}$ for the temperature gives

$$
T=\frac{E_{\rm th}}{k_B\ln(1/F_{\rm abs})}.
$$

Setting the fraction to 0.25 and 0.35 percent shows that it rounds to 0.3 percent between 296 K and 314 K. The statement in (a) therefore belongs to room temperature. If a field heats the electrons but leaves them Maxwellian, the temperature in $F_{\rm abs}$ is that of the electrons, while $N$ keeps the temperature of the phonons. With $T_e$ for the electrons and $T$ for the phonons, the ratio of the upward rates $W_{\rm abs}/W_{\rm em}$ becomes $e^{2\hbar\omega/k_BT_e-\hbar\omega/k_BT}$, so absorption gives the larger rate only while $T_e<2T$.

The splitting matters in the same way. A value quoted as 0.20 eV may be off by 5 meV, which multiplies the fraction by $e^{\pm5/25.852}$ and moves it between about 0.22 and 0.33 percent. One significant figure is thus the most that the data support. The band must also stay parabolic up to the threshold. If instead $E(1+\alpha E)$ equals the parabolic energy, the density of states grows as $1+2\alpha E$, and $\alpha=0.6$ per eV raises the fraction to 0.32 percent.

The Maxwellian assumption fails at high density. Let $\eta$ be the chemical potential, measured from the lower subband bottom, divided by $k_BT$. The Fermi function integrates to

$$
\int_x^\infty\frac{du}{e^{u-\eta}+1}=\ln\!\left(1+e^{\eta-x}\right),
\qquad
F=\frac{\ln(1+e^{\eta-x})}{\ln(1+e^{\eta})}.
$$

For $\eta\ll-1$ both logarithms reduce to their arguments' small exponentials, and $F\to e^{-x}$. At $\eta=-3$ the fraction is 0.28 percent, still close to the Maxwellian value; at $\eta=0$ it is 0.39 percent. The exclusion principle limits the occupation of the low states, so a larger share of the electrons lies in the tail.

Finally, the fraction refers to lower-valley electrons. If it is taken relative to the electrons of both valleys, the denominator gains a factor $1+r\,e^{-\Delta/k_BT}$, where $r=g_u/g_l$. For $r=4$ the result changes from 0.2690 to 0.2685 percent, which is of no consequence here.

## Numbers as computed

```
valley splitting: 0.20 eV
phonon energy: 47 meV
temperature: 300 K
thermal energy kT: 25.852 meV
threshold for upward absorption: 153 meV
threshold / kT: 5.9183 (dimensionless)
eligible fraction, absorption, formula: 0.2690 percent
eligible fraction, absorption, k sum: 0.2690 percent
one eligible electron in: 372 electrons
threshold for upward emission: 247 meV
eligible fraction, emission: 0.00709 percent
phonon occupation N: 0.1938 (dimensionless)
relative upward absorption rate N*F_abs: 5.213e-04
relative upward emission rate (N+1)*F_em: 8.463e-05
absorption / emission rate, formula: 6.160
absorption / emission rate, double sum: 6.160
up absorption / down emission, double sum: 1.0007
eligible fraction at 77 K: 9.68e-09 percent
eligible fraction at 250 K: 0.0823 percent
eligible fraction at 350 K: 0.626 percent
eligible fraction at 400 K: 1.18 percent
rounds to 0.3 percent from: 296.3 K
rounds to 0.3 percent up to: 314.0 K
eligible fraction in a 3D gas: 0.796 percent
3D fraction / 2D fraction: 2.96
Fermi gas, eta = -3: 0.2756 percent
Fermi gas, eta = 0: 0.3875 percent
second lower-valley subband at: 100 meV
fraction with second subband: 0.527 percent
upper / lower density-of-states ratio: 4
fraction of electrons in both valleys: 0.2685 percent
```
